# Solving the Becke-Roussel exchange-hole equation by bracketed Newton iteration: test program

```python
"""
Becke-Roussel exchange hole: solve g(x) = (x-2) exp(2x/3)/x = q for x > 0,
with q = 3 Q / (2 pi^(2/3) n^(5/3)), by Newton iteration inside a bracket.
Result under test: one positive root, below 2 for Q < 0 and above 2 for Q > 0;
for hydrogen x = 2r and the exchange energy is -5/16 hartree.

Symbols (hartree atomic units, one spin channel):
  n      spin density            tau    sum of |grad psi_i|^2 (no factor 1/2)
  D      tau - |grad n|^2/(4n)   Q      (laplacian n - 2 gamma D)/6
  a, b   decay constant of the model hole and distance to its centre; x = a b
  U      potential of the hole at the reference point
"""
import math
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants
from scipy.integrate import quad
from scipy.special import spherical_jn
from pyscf import gto, scf, dft
from pyscf.mp.ump2 import UMP2

HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]


def g(x):
    return (x - 2.0) * math.exp(2.0 * x / 3.0) / x


def g_slope(x):
    return (2 / 3) * math.exp(2 * x / 3) * (x * x - 2 * x + 3) / (x * x)


cubic_roots = np.roots([1.0, -2.0, 6.0, -9.0])
X_INFLECTION = float(cubic_roots[np.argmin(abs(cubic_roots.imag))].real)
Q_INFLECTION = g(X_INFLECTION)


def bracket(q):
    """Interval that holds the positive root; its side of 2 follows sign(q)."""
    if q <= 0.0:
        return 2 / (1 - q), 2 / (1 - q * math.exp(-4 / 3))
    c = q * math.exp(-4 / 3)
    return max(2.0, 1.5 * math.log(q)), 2 + 1.5 * math.log1p(2 * c)


def solve_hole(q):
    """Return the list of iterates (last one is the root) and bisection count."""
    low, high = bracket(q)
    x = high if q >= Q_INFLECTION else low
    iterates, bisections = [x], 0
    for _ in range(100):
        residual = g(x) - q
        step = residual / g_slope(x)
        new = x - step
        if abs(step) <= 1e-12 * x:
            iterates.append(new)
            return iterates, bisections
        if residual > 0:
            high = x
        else:
            low = x
        if not low <= new <= high:
            new = 0.5 * (low + high)
            bisections += 1
        x = new
        iterates.append(x)
    raise RuntimeError("no convergence")


def curvature(n, grad_squared, laplacian, tau, gamma=1.0):
    return (laplacian - 2 * gamma * (tau - grad_squared / (4 * n))) / 6


def hole_from_density(n, Q):
    """Return x, b, U for given density and curvature."""
    q = 1.5 * Q / (math.pi ** (2 / 3) * n ** (5 / 3))
    x = solve_hole(q)[0][-1]
    b = x * math.exp(-x / 3) / (8 * math.pi * n) ** (1 / 3)
    U = -(-math.expm1(-x) - 0.5 * x * math.exp(-x)) / b
    return x, b, U


# ---- symbolic check of slope and inflection of g
X = sp.symbols("X", positive=True)
g_sym = (X - 2) * sp.exp(2 * X / 3) / X
slope_sym = sp.Rational(2, 3) * sp.exp(2 * X / 3) * (X**2 - 2 * X + 3) / X**2
bend_sym = (sp.Rational(4, 9) * sp.exp(2 * X / 3)
            * (X**3 - 2 * X**2 + 6 * X - 9) / X**3)
assert sp.simplify((sp.diff(g_sym, X) - slope_sym) * sp.exp(-2 * X / 3)) == 0
assert sp.simplify((sp.diff(g_sym, X, 2) - bend_sym) * sp.exp(-2 * X / 3)) == 0
assert np.sum(abs(cubic_roots.imag) < 1e-9) == 1

# ---- solver against known roots, q made in high precision
mp.mp.dps = 40
offsets = np.geomspace(1e-12, 0.9, 60)
known_roots = np.concatenate([np.geomspace(1e-8, 1.99, 200), 2 - offsets, [2.0],
                              2 + offsets, np.geomspace(2.01, 600, 200)])
worst_error, most_steps, total_bisections = 0.0, 0, 0
for x_true in known_roots:
    xm = mp.mpf(float(x_true))
    q_true = float((xm - 2) * mp.exp(2 * xm / 3) / xm)
    low, high = bracket(q_true)
    assert low * (1 - 1e-14) <= x_true <= high * (1 + 1e-14)
    path, bisected = solve_hole(q_true)
    worst_error = max(worst_error, abs(path[-1] / x_true - 1))
    most_steps = max(most_steps, len(path) - 1)
    total_bisections += bisected
    # one-sided approach, up to rounding
    side = 1 if q_true >= Q_INFLECTION else -1
    assert all(side * (v - x_true) >= -1e-12 * x_true for v in path)
assert worst_error < 1e-12 and total_bisections == 0 and most_steps <= 15
print(f"inflection x* = {X_INFLECTION:.6f}, g(x*) = {Q_INFLECTION:.6f}")
print(f"sweep: {len(known_roots)} roots from {known_roots.min():.0e}"
      f" to {known_roots.max():.0f}")
print(f"sweep: worst relative error = {worst_error:.1e}")
print(f"sweep: most Newton steps = {most_steps}, bisections = {total_bisections}")

# ---- the model hole itself, built by quadrature from the solved a and b
mu, mu_weight = np.polynomial.legendre.leggauss(200)


def averaged_model(a, b, s):
    s = np.atleast_1d(s)[:, None]
    distance = np.sqrt(np.maximum(b * b + s * s + 2 * b * s * mu, 0))
    return (a**3 / (8 * np.pi) * np.exp(-a * distance)) @ mu_weight / 2


for n, Q in [(0.3, -0.8), (0.05, 0.02), (0.1, 0.0)]:
    x, b, U = hole_from_density(n, Q)
    a = x / b
    assert abs(averaged_model(a, b, 0.0)[0] - n) < 1e-10
    s = 0.02 * b
    c1 = (averaged_model(a, b, s)[0] - n) / s**2
    c2 = (averaged_model(a, b, 2 * s)[0] - n) / (4 * s**2)
    assert abs((4 * c1 - c2) / 3 - Q) < 1e-5 * max(abs(Q), n)
    charge = potential = 0.0
    for start, end in [(0.0, b), (b, b + 45 / a)]:
        radii = 0.5 * (end - start) * mu + 0.5 * (end + start)
        weights = 0.5 * (end - start) * mu_weight
        h = averaged_model(a, b, radii)
        charge += np.sum(weights * 4 * np.pi * radii**2 * h)
        potential -= np.sum(weights * 4 * np.pi * radii * h)
    assert abs(charge - 1) < 1e-5 and abs(potential / U - 1) < 1e-5
    print(f"model n={n}, Q={Q}: x={x:.5f} b={b:.5f} U={U:.5f} a.u.")


# ---- hydrogen, all inputs built from the 1s orbital
def hydrogen_inputs(r):
    psi = math.exp(-r) / math.sqrt(math.pi)
    dpsi, lap_psi = -psi, (1 - 2 / r) * psi
    n = psi * psi
    Q = curvature(n, (2 * psi * dpsi)**2, 2 * (dpsi**2 + psi * lap_psi), dpsi**2)
    return n, Q


def hydrogen_coulomb(r):
    """Potential of the 1s charge by direct radial integration."""
    density = lambda s: math.exp(-2 * s) / math.pi
    inner = quad(lambda s: 4 * math.pi * s * s * density(s), 0, r)[0]
    outer = quad(lambda s: 4 * math.pi * s * density(s), r, r + 30)[0]
    return inner / r + outer


for r in (0.1, 0.5, 1.0, 1.5, 4.0):
    n, Q = hydrogen_inputs(r)
    x, b, U = hole_from_density(n, Q)
    assert abs(x - 2 * r) < 1e-10 and abs(b - r) < 1e-10
    assert abs(U + hydrogen_coulomb(r)) < 1e-8
    print(f"H r={r} bohr: n={n:.6f} Q={Q:+.6f} x={x:.6f} U={U:.6f} Ha")

for r in (0.5, 1.5):
    n, Q = hydrogen_inputs(r)
    q = 1.5 * Q / (math.pi ** (2 / 3) * n ** (5 / 3))
    low, high = bracket(q)
    print(f"H r={r} bohr: q={q:.6f}, bracket [{low:.6f}, {high:.6f}]")
    for k, value in enumerate(solve_hole(q)[0]):
        print(f"  iterate {k}: x = {value:.12f}")

exchange_H = quad(lambda r: 2 * math.pi * r * r * hydrogen_inputs(r)[0]
                  * hole_from_density(*hydrogen_inputs(r))[2], 1e-8, 30)[0]
hartree_H = quad(lambda r: 2 * r * r * math.exp(-2 * r) * hydrogen_coulomb(r),
                 1e-8, 30)[0]
assert abs(exchange_H + hartree_H) < 1e-7 and abs(exchange_H + 5 / 16) < 1e-7
print(f"H exchange energy = {exchange_H:.8f} Ha = {exchange_H*HARTREE_EV:.5f} eV")
print(f"H Hartree self-repulsion = {hartree_H:.8f} Ha")

# ---- unguarded Newton on the form with a pole, started on the wrong side of 2
n, Q = hydrogen_inputs(1.5)
y = (2 / 3) * math.pi ** (2 / 3) * n ** (5 / 3) / Q
pole_form = lambda x: x * math.exp(-2 * x / 3) / (x - 2)
x_wrong = 1.0
for _ in range(40):
    d = 1e-6
    slope = (pole_form(x_wrong + d) - pole_form(x_wrong - d)) / (2 * d)
    x_wrong -= (pole_form(x_wrong) - y) / slope
assert x_wrong < 0 and abs(pole_form(x_wrong) - y) < 1e-10
print(f"H r=1.5, unguarded start x=1: false root x = {x_wrong:.6f}")

# ---- uniform gas: exact hole potential by quadrature, at spin density 1
k_fermi = (6 * math.pi**2) ** (1 / 3)
shape = quad(lambda t: spherical_jn(1, t)**2 / t, 0, 200, limit=500)[0]
U_gas = -36 * math.pi / k_fermi**2 * shape
gas_ratio = {}
for gamma in (1.0, 0.8):
    Q_gas = curvature(1.0, 0.0, 0.0, 0.6 * k_fermi**2, gamma)
    x, b, U = hole_from_density(1.0, Q_gas)
    gas_ratio[gamma] = U / U_gas
    print(f"uniform gas, gamma={gamma}: x={x:.5f}, U/U_exact={U/U_gas:.5f}")
assert abs(gas_ratio[0.8] - 1) < 0.002 < abs(gas_ratio[1.0] - 1)


# ---- nitrogen atom
def spin_fields(mol, orbitals, points):
    ao = dft.numint.eval_ao(mol, points, deriv=2)
    psi = ao[0] @ orbitals
    grad = np.array([ao[i] @ orbitals for i in (1, 2, 3)])
    lap_psi = (ao[4] + ao[7] + ao[9]) @ orbitals
    n = np.sum(psi**2, axis=1)
    tau = np.sum(grad**2, axis=(0, 2))
    grad_n = 2 * np.sum(psi[None] * grad, axis=2)
    lap_n = 2 * tau + 2 * np.sum(psi * lap_psi, axis=1)
    return n, np.sum(grad_n**2, axis=0), lap_n, tau


def nitrogen(basis):
    mol = gto.M(atom="N 0 0 0", basis=basis, spin=3, verbose=0)
    mf = scf.UHF(mol)
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    dm = mf.make_rdm1()
    K = mf.get_k(mol, dm)
    exact = -0.5 * sum(np.einsum("ij,ji", K[s], dm[s]) for s in (0, 1))
    grid = dft.gen_grid.Grids(mol)
    grid.level = 3
    grid.build()
    energy = {1.0: 0.0, 0.8: 0.0}
    electrons = below_two = 0.0
    for s in (0, 1):
        orbitals = mf.mo_coeff[s][:, mf.mo_occ[s] > 0]
        fields = spin_fields(mol, orbitals, grid.coords)
        keep = fields[0] > 1e-10
        n, g2, lap, tau = (f[keep] for f in fields)
        w = grid.weights[keep]
        assert np.all(tau - g2 / (4 * n) > -1e-9 * (1 + tau))
        for gamma in energy:
            Q = curvature(n, g2, lap, tau, gamma)
            result = np.array([hole_from_density(float(ni), float(qi))
                               for ni, qi in zip(n, Q)])
            energy[gamma] += 0.5 * np.sum(w * n * result[:, 2])
            if gamma == 1.0:
                below_two += np.sum(w * n * (result[:, 0] < 2))
        electrons += np.sum(w * n)
    assert abs(electrons - 7) < 1e-3
    return mol, mf, exact, energy, below_two


records = {}
for basis in ("cc-pvtz", "cc-pvqz"):
    mol, mf, exact, energy, below_two = nitrogen(basis)
    records[basis] = (exact, energy[1.0])
    print(f"N {basis}: UHF total energy = {mf.e_tot:.5f} Ha")
    print(f"N {basis}: exchange from orbitals = {exact:.5f} Ha"
          f" = {exact*HARTREE_EV:.3f} eV")
    for gamma in (1.0, 0.8):
        error = energy[gamma] - exact
        print(f"  BR gamma={gamma}: {energy[gamma]:.5f} Ha, error {error:+.5f} Ha"
              f" = {error*HARTREE_EV:+.3f} eV ({100*error/abs(exact):+.2f} %)")
    assert abs(energy[1.0] / exact - 1) < 0.05
    print(f"  electrons where x < 2 (gamma=1, not grid-converged): {below_two:.3f} of 7")
    if basis == "cc-pvtz":
        correlation = UMP2(mf, frozen=1).kernel()[0]
        print(f"  frozen-core MP2 correlation = {correlation:.5f} Ha")
basis_shift = [records["cc-pvqz"][i] - records["cc-pvtz"][i] for i in (0, 1)]
assert max(abs(v) for v in basis_shift) < 0.02
print(f"N basis change TZ to QZ: orbital exchange {basis_shift[0]:+.5f} Ha,"
      f" BR {basis_shift[1]:+.5f} Ha")

# ---- curvature formula against the averaged exchange hole of nitrogen orbitals
orbitals = mf.mo_coeff[0][:, mf.mo_occ[0] > 0]
centre = np.array([[0.4, 0.3, 0.5]])
n, g2, lap, tau = (float(f[0]) for f in spin_fields(mol, orbitals, centre))
Q_formula = curvature(n, g2, lap, tau)
cosines, cos_weights = np.polynomial.legendre.leggauss(12)
angles = 2 * np.pi * np.arange(24) / 24
sines = np.sqrt(1 - cosines**2)
directions = np.array([[si * np.cos(p), si * np.sin(p), c]
                       for c, si in zip(cosines, sines) for p in angles])
sphere_weights = np.repeat(cos_weights / 2, 24) / 24
psi_centre = dft.numint.eval_ao(mol, centre) @ orbitals


def averaged_exchange_hole(s):
    psi = dft.numint.eval_ao(mol, centre + s * directions) @ orbitals
    return float(sphere_weights @ (psi @ psi_centre[0])**2) / n


c1 = (averaged_exchange_hole(0.02) - n) / 0.02**2
c2 = (averaged_exchange_hole(0.04) - n) / 0.04**2
Q_direct = (4 * c1 - c2) / 3
assert abs(Q_direct - Q_formula) < 1e-4 * (abs(Q_formula) + n)
print(f"N hole curvature at r={np.linalg.norm(centre):.4f} bohr:"
      f" formula {Q_formula:.6f}, direct {Q_direct:.6f} a.u.")

print("ALL CHECKS PASSED")
```

Printed output:

```
inflection x* = 1.656968, g(x*) = -0.624830
sweep: 521 roots from 1e-08 to 600
sweep: worst relative error = 3.3e-16
sweep: most Newton steps = 6, bisections = 0
model n=0.3, Q=-0.8: x=0.50309 b=0.21695 U=-1.12118 a.u.
model n=0.05, Q=0.02: x=2.87233 b=1.02177 U=-0.84383 a.u.
model n=0.1, Q=0.0: x=2.00000 b=0.75524 U=-0.96569 a.u.
H r=0.1 bohr: n=0.260610 Q=-1.563661 x=0.200000 U=-0.993962 Ha
H r=0.5 bohr: n=0.117100 Q=-0.078066 x=1.000000 U=-0.896362 Ha
H r=1.0 bohr: n=0.043079 Q=+0.000000 x=2.000000 U=-0.729329 Ha
H r=1.5 bohr: n=0.015848 Q=+0.003522 x=3.000000 U=-0.583688 Ha
H r=4.0 bohr: n=0.000107 Q=+0.000053 x=8.000000 U=-0.249581 Ha
H r=0.5 bohr: q=-1.947734, bracket [0.678487, 1.321513]
  iterate 0: x = 0.678487262468
  iterate 1: x = 0.911143082719
  iterate 2: x = 0.994258962025
  iterate 3: x = 0.999977894089
  iterate 4: x = 0.999999999674
  iterate 5: x = 1.000000000000
  iterate 6: x = 1.000000000000
H r=1.5 bohr: q=2.463019, bracket [2.000000, 3.248378]
  iterate 0: x = 3.248378161180
  iterate 1: x = 3.019900837842
  iterate 2: x = 3.000131717777
  iterate 3: x = 3.000000005783
  iterate 4: x = 3.000000000000
  iterate 5: x = 3.000000000000
H exchange energy = -0.31250000 Ha = -8.50356 eV
H Hartree self-repulsion = 0.31250000 Ha
H r=1.5, unguarded start x=1: false root x = -0.689551
uniform gas, gamma=1.0: x=0.93487, U/U_exact=0.97449
uniform gas, gamma=0.8: x=1.10157, U/U_exact=0.99963
N cc-pvtz: UHF total energy = -54.40069 Ha
N cc-pvtz: exchange from orbitals = -6.60806 Ha = -179.815 eV
  BR gamma=1.0: -6.63381 Ha, error -0.02574 Ha = -0.701 eV (-0.39 %)
  BR gamma=0.8: -6.68555 Ha, error -0.07749 Ha = -2.109 eV (-1.17 %)
  electrons where x < 2 (gamma=1, not grid-converged): 3.057 of 7
  frozen-core MP2 correlation = -0.09593 Ha
N cc-pvqz: UHF total energy = -54.40372 Ha
N cc-pvqz: exchange from orbitals = -6.60711 Ha = -179.789 eV
  BR gamma=1.0: -6.63428 Ha, error -0.02717 Ha = -0.739 eV (-0.41 %)
  BR gamma=0.8: -6.68593 Ha, error -0.07882 Ha = -2.145 eV (-1.19 %)
  electrons where x < 2 (gamma=1, not grid-converged): 3.292 of 7
N basis change TZ to QZ: orbital exchange +0.00095 Ha, BR -0.00047 Ha
N hole curvature at r=0.7071 bohr: formula -0.681124, direct -0.681123 a.u.
ALL CHECKS PASSED
```
